# Film thickness at which electron confinement energy equals room-temperature thermal energy: a numerical check

```python
"""
Result under test: an electron of effective mass m in a flat film of thickness L
with hard walls has ground energy E1 = pi^2/(2 m L^2) (atomic units), which
falls below kT when L exceeds Lc = pi/sqrt(2 m kT): about 8.5 nm for m = 0.2
at 300 K. Finite walls, gate field, image charges, scattering,
nonparabolicity and Fermi statistics are then sized one at a time.
Symbols: K = hbar^2/(2 electron mass) in eV nm^2; energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy

e = const.e
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
K = const.hbar**2 / (2 * const.m_e * e) * 1e18
k_B = const.k / e

# Inputs: rough typical values for an indium oxide channel in silicon dioxide
mass, temperature = 0.2, 300.0
wall_height, wall_mass = 3.0, 0.5
eps_film, eps_wall = 9.0, 3.9
mobility_cm2 = 30.0
sheet_cm2 = 1e12
alpha = 0.5
kT = k_B * temperature


def box_energy(width, m=mass):
    """Hard-wall ground energy, evaluated in atomic units."""
    return np.pi**2 / (2 * m * (width / bohr)**2) * hartree


def critical_width(m=mass, T=temperature):
    """Thickness at which the hard-wall ground energy equals kT."""
    return np.pi / np.sqrt(2 * m * k_B * T / hartree) * bohr


def grid_ground(width, m=mass, field=0.0, wall=0.0, m_wall=1.0, n=1000):
    """Ground energy by diagonalization; field in V/nm, wall = 0 is hard."""
    h = width / n
    pad = int(np.ceil(2.0 / h)) if wall > 0 else 0
    cell = np.arange(n + 2 * pad)
    inside = (cell >= pad) & (cell < pad + n)
    inverse_mass = np.where(inside, 1 / m, 1 / m_wall)
    cell_potential = np.where(inside, 0.0, wall)
    x = (cell[1:] - pad) * h
    potential = field * x + (cell_potential[:-1] + cell_potential[1:]) / 2
    diagonal = K / h**2 * (inverse_mass[:-1] + inverse_mass[1:]) + potential
    off = -K / h**2 * inverse_mass[1:-1]
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


# Hard-wall energy and crossing thickness against diagonalization
widths = [5.0, 8.5, 10.0, 15.0, 30.0]
for w in widths:
    assert abs(grid_ground(w) / box_energy(w) - 1) < 1e-4
Lc = critical_width()
for m, T in [(mass, temperature), (0.3, 300.0), (mass, 400.0)]:
    crossing = brentq(lambda w: grid_ground(w, m) - k_B * T, 3.0, 20.0)
    assert abs(crossing / critical_width(m, T) - 1) < 1e-4
assert grid_ground(0.99 * Lc) > kT > grid_ground(1.01 * Lc)
assert abs(Lc - 8.5) < 0.05
E1 = box_energy(Lc)


# Subband filling: two-dimensional density per subband, spin included
def subband_density(mu, level):
    return mass / (2 * np.pi * K) * kT * np.logaddexp(0, (mu - level) / kT)


direct = quad(lambda k: k / np.pi / (np.exp((K * k * k / mass - 0.02) / kT) + 1),
              0, 2.5)[0]
assert abs(direct / subband_density(0.02, 0.0) - 1) < 1e-6
orders = np.arange(1, 41)


def dilute_share(width):
    return 1 / np.sum(np.exp(-(orders**2 - 1) * box_energy(width) / kT))


def fermi_share(width, density):
    levels = box_energy(width) * orders**2
    mu = brentq(lambda u: subband_density(u, levels).sum() - density, -1, 1,
                xtol=1e-14)
    return subband_density(mu, levels[0]) / density


assert abs(fermi_share(Lc, 1e-6) - dilute_share(Lc)) < 1e-4
sheet = sheet_cm2 * 1e-14
share_filled = fermi_share(Lc, sheet)


# Finite walls: even-state matching with different masses
def finite_width(energy):
    k = np.sqrt(energy * mass / K)
    kappa = np.sqrt((wall_height - energy) * wall_mass / K)
    return 2 / k * np.arctan(kappa * mass / (k * wall_mass))


Lc_finite = finite_width(kT)
E_finite = brentq(lambda en: finite_width(en) - Lc, 1e-3, E1)
for w, expected in [(Lc_finite, kT), (Lc, E_finite)]:
    numeric = grid_ground(w, wall=wall_height, m_wall=wall_mass)
    assert abs(numeric / expected - 1) < 1e-3

# Gate field: evenly spread sheet charge gives half the surface field on average
surface_field = e * sheet_cm2 * 1e4 / (const.epsilon_0 * eps_film) * 1e-9
mean_field = surface_field / 2
airy_energy = (K / mass * mean_field**2)**(1 / 3)


def tilted_condition(energy):
    left = airy(-energy / airy_energy)
    right = airy((mean_field * Lc - energy) / airy_energy)
    return left[0] * right[2] - right[0] * left[2]


E_tilted = brentq(tilted_condition, 2.338 * airy_energy,
                  E1 + mean_field * Lc / 2)
assert abs(grid_ground(Lc, field=mean_field) / E_tilted - 1) < 1e-4
assert E_tilted > kT
# Potential drop across the film against direct integration of the linear field
drop = quad(lambda x: surface_field * (1 - x / Lc), 0, Lc)[0]
assert abs(drop - mean_field * Lc) < 1e-10

# Image shift at mid-film, against matching of each in-plane Fourier component
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e9
q_image = (eps_film - eps_wall) / (eps_film + eps_wall)
image_shift = -coulomb / (eps_film * Lc) * np.log(1 - q_image)


def image_component(u):
    half = u / 2
    matrix = [[np.cosh(half) / eps_film, -1.0], [np.sinh(half), eps_wall]]
    source = [-np.exp(-half) / eps_film, np.exp(-half)]
    return np.linalg.solve(matrix, source)[0]


image_direct = coulomb / (2 * eps_film * Lc) * quad(image_component, 0, 40)[0]
assert abs(image_direct / image_shift - 1) < 1e-6

# Scattering width and mean free path, if scattering alone sets the mobility
tau = mobility_cm2 * 1e-4 * mass * const.m_e / e
level_width = const.hbar / tau / e
speed = np.sqrt(2 * kT * e / (mass * const.m_e))
free_path = speed * tau * 1e9
mobility_needed = const.hbar / (mass * const.m_e * 3 * E1) * 1e4


def decay_power(w):
    """Spectral power of exp(-t/2), with time in lifetimes."""
    real = quad(lambda t: np.exp(-t / 2) * np.cos(w * t), 0, 80, limit=200)[0]
    imag = quad(lambda t: np.exp(-t / 2) * np.sin(w * t), 0, 80, limit=200)[0]
    return real**2 + imag**2


assert abs(decay_power(0.5) / decay_power(0.0) - 0.5) < 1e-6
thermal = [quad(lambda v: v**p * np.exp(-mass * const.m_e * (v * speed)**2
                                     / (2 * kT * e)), 0, 12)[0] for p in (1, 3)]
assert abs(thermal[1] / thermal[0] - 1) < 1e-6
assert level_width > 3 * E1 and free_path < Lc

# Nonparabolic band: same wave number, lower energy
E_nonparabolic = brentq(lambda en: en * (1 + alpha * en) - E1, 0, E1)

print("INPUTS (rough typical values)")
print(f"effective mass: {mass:.2f} electron masses")
print(f"temperature: {temperature:.0f} K")
print(f"wall height: {wall_height:.1f} eV")
print(f"wall mass: {wall_mass:.2f} electron masses")
print(f"relative permittivity, film: {eps_film:.1f}")
print(f"relative permittivity, wall: {eps_wall:.1f}")
print(f"mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"sheet density: {sheet_cm2:.1e} per cm2")
print(f"nonparabolicity alpha: {alpha:.2f} per eV")
print("HARD-WALL ESTIMATE")
print(f"kT: {kT:.5f} eV")
print(f"pi^2 hbar^2/(2 electron mass): {np.pi**2 * K:.5f} eV nm2")
print(f"same divided by effective mass: {np.pi**2 * K / mass:.4f} eV nm2")
print(f"critical thickness: {Lc:.3f} nm = {10 * Lc:.2f} angstrom")
for w in widths:
    print(f"L = {w:.1f} nm: E1 = {box_energy(w):.5f} eV,"
          f" E1/kT = {box_energy(w) / kT:.3f},"
          f" dilute lowest share = {dilute_share(w):.3f}")
print(f"critical thickness, mass 0.3, 300 K: {critical_width(0.3):.2f} nm")
print(f"critical thickness, mass 0.2, 250 K: {critical_width(T=250):.2f} nm")
print(f"critical thickness, mass 0.2, 400 K: {critical_width(T=400):.2f} nm")
print(f"thickness where E2-E1 = kT: {np.sqrt(3) * Lc:.2f} nm")
print("AT THE HARD-WALL CRITICAL THICKNESS")
print(f"first gap E2-E1: {3 * E1:.5f} eV")
print(f"lowest-subband share, dilute: {dilute_share(Lc):.4f}")
print(f"lowest-subband share, given density: {share_filled:.4f}")
print(f"ground energy, finite walls: {E_finite:.5f} eV")
print(f"finite-wall change: {100 * (E_finite / E1 - 1):.1f} percent")
print(f"critical thickness, finite walls: {Lc_finite:.2f} nm")
print(f"gate-side surface field: {10 * surface_field:.3f} MV/cm")
print(f"mean field: {10 * mean_field:.3f} MV/cm")
print(f"potential-energy drop across film: {drop:.4f} eV")
print(f"ground energy in mean field, from gate-side band edge: {E_tilted:.4f} eV")
print(f"that energy over kT: {E_tilted / kT:.2f}")
print(f"field giving a drop of kT: {10 * kT / Lc:.4f} MV/cm")
print(f"image-charge shift at mid-film: {image_shift:.4f} eV")
print(f"scattering time: {tau * 1e15:.2f} fs")
print(f"scattering width hbar/tau: {level_width:.3f} eV")
print(f"scattering width over E1: {level_width / E1:.2f}")
print(f"thermal mean free path: {free_path:.2f} nm")
print(f"mobility where width = E2-E1: {mobility_needed:.0f} cm2/Vs")
print(f"ground energy, nonparabolic band: {E_nonparabolic:.5f} eV")
print(f"nonparabolic change: {100 * (E_nonparabolic / E1 - 1):.2f} percent")
print("every check passed")
```

Printed output:

```
INPUTS (rough typical values)
effective mass: 0.20 electron masses
temperature: 300 K
wall height: 3.0 eV
wall mass: 0.50 electron masses
relative permittivity, film: 9.0
relative permittivity, wall: 3.9
mobility: 30 cm2/Vs
sheet density: 1.0e+12 per cm2
nonparabolicity alpha: 0.50 per eV
HARD-WALL ESTIMATE
kT: 0.02585 eV
pi^2 hbar^2/(2 electron mass): 0.37603 eV nm2
same divided by effective mass: 1.8802 eV nm2
critical thickness: 8.528 nm = 85.28 angstrom
L = 5.0 nm: E1 = 0.07521 eV, E1/kT = 2.909, dilute lowest share = 1.000
L = 8.5 nm: E1 = 0.02602 eV, E1/kT = 1.007, dilute lowest share = 0.953
L = 10.0 nm: E1 = 0.01880 eV, E1/kT = 0.727, dilute lowest share = 0.896
L = 15.0 nm: E1 = 0.00836 eV, E1/kT = 0.323, dilute lowest share = 0.684
L = 30.0 nm: E1 = 0.00209 eV, E1/kT = 0.081, dilute lowest share = 0.352
critical thickness, mass 0.3, 300 K: 6.96 nm
critical thickness, mass 0.2, 250 K: 9.34 nm
critical thickness, mass 0.2, 400 K: 7.39 nm
thickness where E2-E1 = kT: 14.77 nm
AT THE HARD-WALL CRITICAL THICKNESS
first gap E2-E1: 0.07756 eV
lowest-subband share, dilute: 0.9523
lowest-subband share, given density: 0.9416
ground energy, finite walls: 0.02163 eV
finite-wall change: -16.3 percent
critical thickness, finite walls: 7.73 nm
gate-side surface field: 0.201 MV/cm
mean field: 0.101 MV/cm
potential-energy drop across film: 0.0857 eV
ground energy in mean field, from gate-side band edge: 0.0657 eV
that energy over kT: 2.54
field giving a drop of kT: 0.0303 MV/cm
image-charge shift at mid-film: 0.0094 eV
scattering time: 3.41 fs
scattering width hbar/tau: 0.193 eV
scattering width over E1: 7.46
thermal mean free path: 0.73 nm
mobility where width = E2-E1: 75 cm2/Vs
ground energy, nonparabolic band: 0.02553 eV
nonparabolic change: -1.26 percent
every check passed
```
